**Numerical test of the stability condition for a mixed phase**

For two order parameters \(P\) and \(Q\) with quartic self-terms \(b_1,b_2\) and biquadratic repulsion \(g\), a stable mixed phase at zero field requires \(D=b_1b_2-g^2>0\). The program derives the Hessian determinant symbolically and compares the criterion, together with the existence conditions, with numerical minimization of 200 random parameter sets, nearly marginal ones excluded. All 200 agree; 14 have a stable mixed phase and 14 have a mixed saddle. It also asserts the sublattice mapping, the flat valley in a case with \(D=0\), the phase boundaries of the example, and the energy differences, barrier and uniform switching fields. In the example, modelled on a 10 nm hafnia-type capacitor with round parameters, \(g=b_1/2\) gives a stable phase with \(P=17.1\) and \(Q=14.6\) µC/cm², while \(g=3b_1\) gives a saddle 7.2 J/cm³ above the antipolar phase. The output also sizes the effects of an applied field, an interface layer, temperature, a sixth-order term and a \(PQ\) term. The \(PQ\) term makes the two orders coexist even when \(D<0\).

## Verification by program

```python
"""
Result under test: for the free-energy density (zero field)
    F = -A1 P^2/2 - A2 Q^2/2 + B1 P^4/4 + B2 Q^4/4 + G P^2 Q^2/2
with B1, B2, G > 0, a phase with P and Q both nonzero can be a strict
minimum only if D = B1*B2 - G^2 > 0.  It then also needs A1*B2 > G*A2 and
A2*B1 > G*A1 in order to exist.  For D < 0 it is a saddle.
P: uniform polarization, Q: staggered polarization (both uC/cm2).
Fields are in MV/cm, so energy densities are in J/cm3.
Parameter tuples are ordered (A1, A2, B1, B2, G).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, root


def energy(v, par, field=0.0, bilinear=0.0, sixth=0.0):
    p, q = v
    a1, a2, b1, b2, g = par
    return (-a1*p*p/2 - a2*q*q/2 + b1*p**4/4 + b2*q**4/4 + g*p*p*q*q/2
            - field*p - bilinear*p*q + sixth*(p**6 + q**6)/6)


def gradient(v, par, field=0.0, bilinear=0.0, sixth=0.0):
    p, q = v
    a1, a2, b1, b2, g = par
    return np.array([
        -a1*p + b1*p**3 + g*p*q*q - field - bilinear*q + sixth*p**5,
        -a2*q + b2*q**3 + g*p*p*q - bilinear*p + sixth*q**5])


def hessian_fd(v, par, step, *extra):
    """Second derivatives from differences of the energy alone."""
    def f(i, j):
        return energy((v[0] + i*step, v[1] + j*step), par, *extra)
    pp = (f(1, 0) - 2*f(0, 0) + f(-1, 0))/step**2
    qq = (f(0, 1) - 2*f(0, 0) + f(0, -1))/step**2
    pq = (f(1, 1) - f(1, -1) - f(-1, 1) + f(-1, -1))/(4*step**2)
    return np.array([[pp, pq], [pq, qq]])


def find_stationary(start, par, *extra):
    sol = root(gradient, start, args=(par,) + extra, tol=1e-12)
    assert np.max(np.abs(gradient(sol.x, par, *extra))) < 1e-8
    return sol.x


def find_minimum(start, par, *extra):
    res = minimize(energy, start, args=(par,) + extra, jac=gradient,
                   method="BFGS", options={"gtol": 1e-7})
    v = find_stationary(res.x, par, *extra)
    assert np.linalg.eigvalsh(hessian_fd(v, par, 1e-2, *extra))[0] > 0
    return v


def ray_minima(par, n_angles, r_max):
    """Lowest energy on each ray from the origin, angle 0 = P axis."""
    angles = np.linspace(0, np.pi/2, n_angles)
    lowest = []
    for t in angles:
        c, s = np.cos(t), np.sin(t)
        res = minimize_scalar(lambda r: energy((r*c, r*s), par),
                              bounds=(0, r_max), method="bounded",
                              options={"xatol": 1e-7})
        lowest.append(res.fun)
    return angles, np.array(lowest)


# --- symbolic determinant, from differentiation of the energy ---
P, Q, b1, b2, g = sp.symbols("P Q b1 b2 g", positive=True)
a1, a2 = sp.symbols("a1 a2", real=True)
F = energy((P, Q), (a1, a2, b1, b2, g))
balance = sp.solve([sp.diff(F, P), sp.diff(F, Q)], [a1, a2], dict=True)[0]
H = sp.hessian(F, (P, Q)).subs(balance)
assert sp.simplify(sp.nsimplify(H.det() - 4*P**2*Q**2*(b1*b2 - g**2))) == 0

# --- sublattice energy rewritten in uniform and staggered parts ---
beta, gam = sp.symbols("beta gamma", positive=True)
pa, pb = P + Q, P - Q
quartic = sp.Poly(sp.expand(beta*(pa**4 + pb**4)/8 + gam*pa**2*pb**2/4), P, Q)
assert sp.expand(4*quartic.coeff_monomial(P**4) - (beta + gam)) == 0
assert sp.expand(4*quartic.coeff_monomial(Q**4) - (beta + gam)) == 0
assert sp.expand(2*quartic.coeff_monomial(P**2*Q**2) - (3*beta - gam)) == 0

# --- random parameter sets: numerical minima against the criterion ---
rng = np.random.default_rng(7)
n_sets = n_mixed = n_saddle = 0
while n_sets < 200:
    x1, x2 = rng.uniform(-0.5, 1.5, 2)
    y1, y2 = rng.uniform(0.5, 2.0, 2)
    z = rng.uniform(0.1, 2.5)
    par = (x1, x2, y1, y2, z)
    disc, m1, m2 = y1*y2 - z*z, x1*y2 - z*x2, x2*y1 - z*x1
    if min(abs(disc), abs(m1), abs(m2)) < 0.05:
        continue  # nearly marginal sets cannot be classified numerically
    n_sets += 1
    found_mixed = False
    for start in rng.uniform(0.2, 1.5, (4, 2)):
        v = minimize(energy, start, args=(par,), jac=gradient,
                     method="BFGS", options={"gtol": 1e-8}).x
        if np.min(np.abs(v)) > 0.02:
            if np.linalg.eigvalsh(hessian_fd(v, par, 1e-3))[0] > 1e-5:
                found_mixed = True
    assert found_mixed == (disc > 0 and m1 > 0 and m2 > 0)
    n_mixed += found_mixed
    n_saddle += (disc < 0 and m1 < 0 and m2 < 0)
assert n_mixed >= 5 and n_saddle >= 5

# --- marginal case D = 0 with matched quadratic terms: a flat valley ---
_, flat = ray_minima((1.0, 2.0, 1.0, 4.0, 2.0), 101, 3.0)
assert np.ptp(flat) < 1e-9

# --- worked example: rough regime of a 10 nm Hf0.5Zr0.5O2 capacitor ---
A1, A2, B = 0.20, 0.18, 5.0e-4
thickness = 10.0
weak = (A1, A2, B, B, 0.5*B)
strong = (A1, A2, B, B, 3.0*B)
FP, FQ = -A1**2/(4*B), -A2**2/(4*B)
vP = find_minimum((18.0, 0.3), strong)
vQ = find_minimum((0.3, 17.0), strong)
assert abs(energy(vP, strong) - FP) < 1e-8
assert abs(energy(vQ, strong) - FQ) < 1e-8

states = {}
for name, par, start in (("weak", weak, (16.0, 13.0)),
                         ("strong", strong, (9.0, 10.0))):
    G = par[4]
    D = B*B - G*G
    v = find_stationary(start, par)
    assert np.allclose(v**2, [(A1*B - G*A2)/D, (A2*B - G*A1)/D], rtol=1e-6)
    hess = hessian_fd(v, par, 1e-2)
    assert np.isclose(np.linalg.det(hess), 4*v[0]**2*v[1]**2*D, rtol=1e-4)
    eig = np.linalg.eigvalsh(hess)
    assert (eig[0] > 0) == (D > 0)
    shift = -(A1*B - G*A2)**2/(4*B*D)
    angles, low = ray_minima(par, 1501, 60.0)
    extreme = low.min() if D > 0 else low.max()
    assert np.isclose(extreme - FQ, shift, rtol=1e-4)

    # switching field: relax Q at each P, differentiate, take the extreme
    grid = np.linspace(0, v[0], 401)
    relaxed = np.array([minimize_scalar(
        lambda q: energy((p, q), par), bounds=(0, 40), method="bounded",
        options={"xatol": 1e-8}).fun for p in grid])
    slope = (relaxed[2:] - relaxed[:-2])/(grid[2:] - grid[:-2])
    switch = np.max(np.abs(slope))
    a_eff, b_eff = A1 - G*A2/B, B - G*G/B
    formula = 2/3*abs(a_eff)*np.sqrt(abs(a_eff)/(3*abs(b_eff)))
    assert np.isclose(switch, formula, rtol=1e-3)
    states[name] = dict(v=v, D=D, eig=eig, shift=shift, switch=switch,
                        hess=hess, a_eff=a_eff, b_eff=b_eff,
                        F=energy(v, par))

# --- phase sequence as A2 is varied at fixed A1 ---
def ground_angle(a2_value, coupling):
    ang, low = ray_minima((A1, a2_value, B, B, coupling), 401, 60.0)
    return ang[np.argmin(low)]

edge_low, edge_high = weak[4]*A1/B, B*A1/weak[4]
assert ground_angle(0.99*edge_low, weak[4]) < 1e-9
assert 0.01 < ground_angle(1.01*edge_low, weak[4]) < 0.2
assert 0.01 < np.pi/2 - ground_angle(0.9975*edge_high, weak[4]) < 0.2
assert np.pi/2 - ground_angle(1.0025*edge_high, weak[4]) < 1e-9
assert ground_angle(0.995*A1, strong[4]) < 1e-9
assert np.pi/2 - ground_angle(1.005*A1, strong[4]) < 1e-9

# --- permittivity; 1 MV/cm per uC/cm2 equals 1e10 V m/C ---
UNIT = 1e10
chi_weak = np.linalg.inv(states["weak"]["hess"])[0, 0]
assert np.isclose(chi_weak, 1/(2*states["weak"]["a_eff"]), rtol=1e-4)
eps_weak = 1 + chi_weak/(UNIT*const.epsilon_0)
chi_polar = np.linalg.inv(hessian_fd(vP, strong, 1e-2))[0, 0]
eps_polar = 1 + chi_polar/(UNIT*const.epsilon_0)

# --- neglected effects, sized for the same numbers ---
field_bias = 0.6
v_field = find_minimum((1.8, 18.3), strong, field_bias)
assert v_field[0] > 0.5 and v_field[1] > 10

tilted = {}
for lam in (0.02, 0.10):
    tilted[lam] = find_minimum((20.0, 0.5), strong, 0.0, lam)
    assert np.min(np.abs(tilted[lam])) > 0.1

sixth = 0.1*B/(A1/B)
ratio6 = {}
for name, par in (("weak", weak), ("strong", strong)):
    v = find_stationary(states[name]["v"], par, 0.0, 0.0, sixth)
    local = (B + 2*sixth*v[0]**2)*(B + 2*sixth*v[1]**2)
    det6 = np.linalg.det(hessian_fd(v, par, 1e-2, 0.0, 0.0, sixth))
    assert np.isclose(det6, 4*v[0]**2*v[1]**2*(local - par[4]**2), rtol=1e-3)
    ratio6[name] = local/par[4]**2

layer, eps_layer = 0.5, 20.0
film_field, _ = np.linalg.solve([[thickness, layer], [1.0, -eps_layer]],
                                [0.0, -1/const.epsilon_0])
depol = -film_field/UNIT
assert np.isclose(depol*UNIT, layer/(const.epsilon_0
                                     * (eps_layer*thickness + layer)))
A1_dep = A1 - depol
v_dep = find_minimum((15.0, 15.0), (A1_dep,) + weak[1:])
FP_dep = -A1_dep**2/(4*B)

temperature, cell_volume, grain_volume = 300.0, 0.13, 1000.0
kT = const.k*temperature/const.e
barrier = states["strong"]["shift"]
to_eV = 1e6*1e-27/const.e
breakdown = 4.0

w, s = states["weak"], states["strong"]
print(f"random sets {n_sets}: stable mixed {n_mixed}, mixed saddle {n_saddle}")
print(f"A1, A2 = {A1:.2f}, {A2:.2f} MV/cm per uC/cm2")
print(f"B1 = B2 = {B:.2e} MV/cm per (uC/cm2)^3")
print(f"film thickness = {thickness:.1f} nm")
print(f"pure polar phase: P = {vP[0]:.2f} uC/cm2, F = {FP:.2f} J/cm3")
print(f"pure antipolar phase: Q = {vQ[1]:.2f} uC/cm2, F = {FQ:.2f} J/cm3")
for label, par, d in (("weak", weak, w), ("strong", strong, s)):
    print(f"[{label}] G = {par[4]:.2e} MV/cm per (uC/cm2)^3")
    print(f"[{label}] B1*B2/G^2 = {B*B/par[4]**2:.4f}")
    print(f"[{label}] D = {d['D']:.4e} (MV/cm)^2 per (uC/cm2)^6")
    print(f"[{label}] mixed P, Q = {d['v'][0]:.2f}, {d['v'][1]:.2f} uC/cm2")
    print(f"[{label}] curvatures = {d['eig'][0]:.4f}, {d['eig'][1]:.4f}"
          " MV/cm per uC/cm2")
    print(f"[{label}] F mixed = {d['F']:.3f} J/cm3")
    print(f"[{label}] F mixed - F antipolar = {d['shift']:.3f} J/cm3")
    print(f"[{label}] F mixed - F polar = {d['F'] - FP:.3f} J/cm3")
    print(f"[{label}] A_eff = {d['a_eff']:.3f} MV/cm per uC/cm2")
    print(f"[{label}] B_eff = {d['b_eff']:.3e} MV/cm per (uC/cm2)^3")
    print(f"[{label}] uniform switching field = {d['switch']:.3f} MV/cm")
    print(f"[{label}] switching voltage = {0.1*thickness*d['switch']:.3f} V")
print(f"[weak] sublattices P+Q, P-Q = {w['v'].sum():.2f}, "
      f"{w['v'][0] - w['v'][1]:.2f} uC/cm2")
print(f"[weak] gamma/beta = {(3*B - weak[4])/(B + weak[4]):.3f}")
print(f"[weak] mixed window in A2 = {edge_low:.2f} to {edge_high:.2f}"
      " MV/cm per uC/cm2")
print(f"[strong] ground state jumps at A2 = {A1:.2f} MV/cm per uC/cm2")
print(f"relative permittivity: weak mixed {eps_weak:.1f}, "
      f"pure polar {eps_polar:.1f}")
print(f"[strong] at {field_bias:.1f} MV/cm: P, Q = {v_field[0]:.2f}, "
      f"{v_field[1]:.2f} uC/cm2 (minimum)")
for lam, v in tilted.items():
    print(f"[strong] PQ term {lam:.2f} MV/cm per uC/cm2: P, Q = "
          f"{v[0]:.2f}, {v[1]:.2f} uC/cm2")
print(f"sixth-order coefficient = {sixth:.2e} MV/cm per (uC/cm2)^5")
print(f"local B1*B2/G^2 with it: weak {ratio6['weak']:.3f}, "
      f"strong {ratio6['strong']:.3f}")
print(f"interface layer {layer:.1f} nm, permittivity {eps_layer:.0f}")
print(f"depolarization lowers A1 by {depol:.4f} to {A1_dep:.4f}"
      " MV/cm per uC/cm2")
print(f"[weak] then P, Q = {v_dep[0]:.2f}, {v_dep[1]:.2f} uC/cm2")
print(f"[strong] then F polar = {FP_dep:.2f} J/cm3")
print(f"kT at {temperature:.0f} K = {1000*kT:.2f} meV")
print(f"barrier per {cell_volume:.2f} nm3 cell = "
      f"{1000*barrier*cell_volume*to_eV:.2f} meV")
print(f"barrier per {grain_volume:.0f} nm3 grain = "
      f"{barrier*grain_volume*to_eV:.1f} eV")
print(f"rough breakdown field {breakdown:.0f} MV/cm; over switching: weak "
      f"{breakdown/w['switch']:.1f}, strong {breakdown/s['switch']:.1f}")
print("every check passed")
```

It prints:

```
random sets 200: stable mixed 14, mixed saddle 14
A1, A2 = 0.20, 0.18 MV/cm per uC/cm2
B1 = B2 = 5.00e-04 MV/cm per (uC/cm2)^3
film thickness = 10.0 nm
pure polar phase: P = 20.00 uC/cm2, F = -20.00 J/cm3
pure antipolar phase: Q = 18.97 uC/cm2, F = -16.20 J/cm3
[weak] G = 2.50e-04 MV/cm per (uC/cm2)^3
[weak] B1*B2/G^2 = 4.0000
[weak] D = 1.8750e-07 (MV/cm)^2 per (uC/cm2)^6
[weak] mixed P, Q = 17.13, 14.61 uC/cm2
[weak] curvatures = 0.1220, 0.3847 MV/cm per uC/cm2
[weak] F mixed = -24.267 J/cm3
[weak] F mixed - F antipolar = -8.067 J/cm3
[weak] F mixed - F polar = -4.267 J/cm3
[weak] A_eff = 0.110 MV/cm per uC/cm2
[weak] B_eff = 3.750e-04 MV/cm per (uC/cm2)^3
[weak] uniform switching field = 0.725 MV/cm
[weak] switching voltage = 0.725 V
[strong] G = 1.50e-03 MV/cm per (uC/cm2)^3
[strong] B1*B2/G^2 = 0.1111
[strong] D = -2.0000e-06 (MV/cm)^2 per (uC/cm2)^6
[strong] mixed P, Q = 9.22, 10.25 uC/cm2
[strong] curvatures = -0.1886, 0.3786 MV/cm per uC/cm2
[strong] F mixed = -8.975 J/cm3
[strong] F mixed - F antipolar = 7.225 J/cm3
[strong] F mixed - F polar = 11.025 J/cm3
[strong] A_eff = -0.340 MV/cm per uC/cm2
[strong] B_eff = -4.000e-03 MV/cm per (uC/cm2)^3
[strong] uniform switching field = 1.207 MV/cm
[strong] switching voltage = 1.207 V
[weak] sublattices P+Q, P-Q = 31.73, 2.52 uC/cm2
[weak] gamma/beta = 1.667
[weak] mixed window in A2 = 0.10 to 0.40 MV/cm per uC/cm2
[strong] ground state jumps at A2 = 0.20 MV/cm per uC/cm2
relative permittivity: weak mixed 52.3, pure polar 29.2
[strong] at 0.6 MV/cm: P, Q = 1.84, 18.70 uC/cm2 (minimum)
[strong] PQ term 0.02 MV/cm per uC/cm2: P, Q = 19.98, 0.95 uC/cm2
[strong] PQ term 0.10 MV/cm per uC/cm2: P, Q = 19.47, 4.86 uC/cm2
sixth-order coefficient = 1.25e-07 MV/cm per (uC/cm2)^5
local B1*B2/G^2 with it: weak 5.031, strong 0.122
interface layer 0.5 nm, permittivity 20
depolarization lowers A1 by 0.0282 to 0.1718 MV/cm per uC/cm2
[weak] then P, Q = 14.77, 15.84 uC/cm2
[strong] then F polar = -14.76 J/cm3
kT at 300 K = 25.85 meV
barrier per 0.13 nm3 cell = 5.86 meV
barrier per 1000 nm3 grain = 45.1 eV
rough breakdown field 4 MV/cm; over switching: weak 5.5, strong 3.3
every check passed
```
